# The photon's Landau–Peierls function, local detection and the position operator: verification in Python

```python
# Photon localization, hbar = c = 1, Heaviside-Lorentz units, lengths in the radius a.
# Under test: (A) the Landau-Peierls function psi = -i sqrt2 (-Laplace)^(-1/4) E is tied to
# the amplitude E = <0|E|photon> by the kernel C r^(-5/2), C = 1/(2 (2 pi)^(3/2));
# (B) every rotation-covariant position operator on helicities +-1 equals
# X_P + khat (f + g Lam), X_P = P i grad_k, with [X_i,X_j] = -i eps_ijl k_l Lam/|k|^3 != 0.
# P = 1 - khat khat, (S_l)_jm = -i eps_ljm, Lam = S.khat, J = -i k x grad + S.
# Example: E = N curl(z g), g = (1-r^2)^4 for r<1, h = |k|^(-1/2) g, u = |k|^(-1) g,
# psi = -i sqrt2 N curl(z h), B = -i N curl curl(z u), gt = Fourier transform of g.
import numpy as np, sympy as sp
from numpy.polynomial import Polynomial as Poly
from numpy.polynomial.legendre import leggauss
from scipy.special import jv, ive, kv, gamma, spherical_jn
from scipy.integrate import quad
from scipy import constants as sc
pi = np.pi
def close(x, y, tol): assert abs(x - y) <= tol*abs(y), (x, y)

# ---- operator identities, exact arithmetic at points with rational |k| and rho
K = sp.symbols('k1:4', real=True); I = sp.I; eps = sp.LeviCivita
k2 = K[0]**2 + K[1]**2 + K[2]**2; kk = sp.sqrt(k2); rho = sp.sqrt(K[0]**2 + K[1]**2)
pts = [dict(zip(K, map(sp.Integer, v))) for v in [(3, 4, 12), (12, 9, -20)]]
def zero(M): return all(sp.expand(x.xreplace(q)) == 0 for x in M for q in pts)
R3 = range(3); pairs = [(0, 1, 2), (1, 2, 0), (2, 0, 1)]
S1 = [sp.Matrix(3, 3, lambda j, m: -I*eps(l, j, m)) for l in R3]
Sh = [sp.Matrix([[0, 1], [1, 0]])/2, sp.Matrix([[0, -I], [I, 0]])/2, sp.Matrix([[1, 0], [0, -1]])/2]
hel = lambda S: (K[0]*S[0] + K[1]*S[1] + K[2]*S[2])/kk
kxS = lambda S, i: K[(i+1) % 3]*S[(i+2) % 3] - K[(i+2) % 3]*S[(i+1) % 3]
Jop = lambda i, f: -I*(K[(i+1) % 3]*f.diff(K[(i+2) % 3]) - K[(i+2) % 3]*f.diff(K[(i+1) % 3])) + S1[i]*f
kvec = sp.Matrix(K); P = sp.eye(3) - kvec*kvec.T/k2; Lam = hel(S1)
f = P*sp.Matrix([K[0]*K[1], 1 + I*K[2], K[0]])
th = sp.Matrix([K[0]*K[2], K[1]*K[2], -rho**2])/(kk*rho); ph = sp.Matrix([-K[1], K[0], 0])/rho
XP = lambda i, v: I*P*v.diff(K[i])
XR = lambda i, v: XP(i, v) + K[i]/kk*(k2*v + kk*Lam*v)
XH = lambda i, v: I*(th*(th.T*v)[0].diff(K[i]) + ph*(ph.T*v)[0].diff(K[i]))
comm = lambda X, i, j, v: X(i, X(j, v)) - X(j, X(i, v))
vec = lambda X, i, j: Jop(i, X(j, f)) - X(j, Jop(i, f)) - I*sum((eps(i, j, l)*X(l, f) for l in R3), sp.zeros(3, 1))
for i, j, l in pairs:
    curv = -I*K[l]/kk**3*Lam*f
    assert not zero(curv)
    assert zero(XP(i, f) - I*f.diff(K[i]) - kxS(S1, i)*f/k2)
    assert zero(comm(XP, i, j, f) - curv) and zero(comm(XR, i, j, f) - curv)
    assert zero(XP(i, Lam*f) - Lam*XP(i, f))
    assert zero((sp.eye(3) - P)*f.diff(K[i]) + kvec*f[i]/k2)
    assert zero(vec(XP, i, j)) and zero(vec(XP, i, i))
    assert zero(XH(i, f) - XP(i, f) + K[2]/rho*ph[i]/kk*Lam*f)
    assert zero(comm(XH, i, j, f))
assert zero(vec(XH, 2, 0)) and not zero(vec(XH, 0, 1))
Lh = hel(Sh); proj = [sp.eye(2)/2 + Lh, sp.eye(2)/2 - Lh]
f2 = sp.Matrix([K[0]*K[1] + 1, K[2] + I*K[0]])
Xh = lambda i, v: I*(proj[0]*(proj[0]*v).diff(K[i]) + proj[1]*(proj[1]*v).diff(K[i]))
for i, j, l in pairs:
    assert zero(Xh(i, f2) - I*f2.diff(K[i]) - kxS(Sh, i)*f2/k2)
    assert zero(kxS(Sh, i)*Lh + Lh*kxS(Sh, i))
assert zero(comm(Xh, 0, 1, f2) + I*K[2]/kk**3*Lh*f2)

# ---- allowed corrections A at k along z: null space of [Lam,A_j] = i eps_3jl A_l
print("free covariant corrections (transverse, radial):")
for name, Lm, nt, nr in [("helicity +1", sp.Matrix([[1]]), 0, 1), ("helicities +-1", S1[2][:2, :2], 0, 2),
                         ("helicities +-1/2", Sh[2], 2, 2), ("helicities 1,0,-1", S1[2], 4, 3)]:
    Ln = np.array(Lm.tolist(), dtype=complex); n = len(Ln); E1 = np.eye(n); E2 = np.eye(n*n)
    ad = np.kron(Ln, E1) - np.kron(E1, Ln.T)
    t = 2*n*n - np.linalg.matrix_rank(np.block([[ad, -1j*E2], [1j*E2, ad]]), tol=1e-9)
    r = n*n - np.linalg.matrix_rank(ad, tol=1e-9)
    assert (t, r) == (nt, nr); print(f"  {name}: {t}, {r}")

# ---- holonomy from a product of projectors; polygon error is O(steps^-2)
th0 = pi/4; Om = 2*pi*(1 - np.cos(th0))
v0 = np.array([np.cos(th0), 1j, -np.sin(th0)])/np.sqrt(2); v = v0.copy()
for a in np.linspace(0, 2*pi, 4001)[1:]:
    n = np.array([np.sin(th0)*np.cos(a), np.sin(th0)*np.sin(a), np.cos(th0)]); v = v - n*(n @ v)
phase = np.angle(np.vdot(v0, v)); close(phase, -Om, 1e-5)
print(f"cone half-angle {np.degrees(th0):.0f} deg: solid angle {Om:.5f} sr, holonomy phase {phase:.5f} rad")

# ---- kernel of (k^2+m^2)^(-1/4): heat-kernel quadrature against closed forms
C = 1/(2*(2*pi)**1.5)
def heat(r, m):
    F = lambda y: np.exp(-1.25*y - r*r/4*np.exp(-y) - m*m*np.exp(y))
    return quad(F, -10, 40, epsabs=0, epsrel=1e-11, limit=300, points=[-2, 0, 3])[0]/(gamma(.25)*(4*pi)**1.5)
for r in (0.5, 2.0):
    close(heat(r, 0), C*r**-2.5, 1e-8)
    close(heat(r, 3), 2**.75*(3/r)**1.25*kv(1.25, 3*r)/((2*pi)**1.5*gamma(.25)), 1e-8)

# ---- example in real space
g = Poly([1, 0, -1])**4; p = Poly([0, 1])*g; p1 = p.deriv(); p2 = p.deriv(2)
xg, wg = leggauss(60)
gl = lambda F, a, b: 0.5*(b - a)*np.dot(wg, F(0.5*(b - a)*xg + 0.5*(a + b)))
def root(q, r):  # int_{-1}^{1} q(t) |r-t|^(-1/2) dt
    if r > 1.5: return gl(lambda t: q(t)/np.sqrt(r - t), -1, 1)
    s = 2*gl(lambda s: q(r - s*s), np.sqrt(max(r - 1, 0)), np.sqrt(r + 1))
    return s + (2*gl(lambda s: q(r + s*s), 0, np.sqrt(1 - r)) if r < 1 else 0)
def logi(q, r):  # int_{-1}^{1} q(t) ln|r-t| dt
    if r > 1.5: return gl(lambda t: q(t)*np.log(r - t), -1, 1)
    Q = q.integ(); Q = Q - Q(r); D = (Q//Poly([-r, 1])).integ()
    return Q(1)*np.log(abs(r - 1)) - Q(-1)*np.log(r + 1) - D(1) + D(-1)
h = lambda r: 4*pi*C*root(p, r)/r
hp = lambda r: 4*pi*C*(root(p1, r)/r - root(p, r)/r**2)
def uder(r):
    U, U1, U2 = (-logi(q, r)/pi for q in (p, p1, p2))
    return U1/r - U/r**2, U2/r - 2*U1/r**2 + 2*U/r**3
def b2(r):
    u1, u2 = uder(r); return r*r*(16*pi/3*u1**2/r**2 + 8*pi/3*(u2 + u1/r)**2)
xr, wr = leggauss(80); xr = (xr + 1)/2; wr = wr/2
inside = lambda F: sum(w*F(x) for x, w in zip(xr, wr))
outside = lambda F, R: sum(w*F(R/x)*R/x**2 for x, w in zip(xr, wr))
G = 4*pi*(Poly([0, 0, 1])*g).integ()(1)

# ---- example in Fourier space
x16, w16 = leggauss(16)
k = (np.arange(2000)[:, None] + (x16 + 1)/2).ravel(); wk = np.tile(w16/2, 2000)
cg = 24*pi**1.5*2**5.5
gt = cg*k**-5.5*jv(5.5, k); gtp = -cg*k**-5.5*jv(6.5, k)
for q in (0.3, 3.0, 11.0):
    close(4*pi*gl(lambda r: r*g(r)*np.sin(q*r)/q, 0, 1), cg*q**-5.5*jv(5.5, q), 1e-9)
for r in (0.5, 1.2, 2.0, 4.0):
    j1 = spherical_jn(1, k*r)
    close(-np.dot(wk, k**2.5*gt*j1)/(2*pi**2), hp(r), 1e-6)
    close(-np.dot(wk, k**2*gt*j1)/(2*pi**2), uder(r)[0], 1e-6)
mom = lambda s: np.dot(wk, k**s*gt**2)
N2 = (2*pi)**3/(2*8*pi/3*mom(3)); pre = 2*N2*8*pi/3
dens = lambda r: pre*r*r*hp(r)**2
Pin, P1, P2, P10 = inside(dens), outside(dens, 1), outside(dens, 2), outside(dens, 10)
close(Pin + P1, 1.0, 1e-7)
kmean = mom(4)/mom(3)
WE = N2*8*pi/3*(Poly([0, 0, 1])*g.deriv()**2).integ()(1)
WBin, WBout = N2*inside(b2), N2*outside(b2, 1)
close(WE + WBin + WBout, kmean, 1e-6); close(WBin + WBout, WE, 1e-6)
# leading tails; neglected terms are of relative order r^-2
close(hp(20.), -2.5*C*G*20**-3.5, 1e-3)
r2g = 4*pi*(Poly([0, 0, 0, 0, 1])*g).integ()(1)/G
close(hp(20.), -2.5*C*G*20**-3.5*(1 + r2g/6*6.75/400), 1e-5)
u1, u2 = uder(20.); close(u2 + u1/20, 4*G/(2*pi**2*20**4), 2e-3)
tail = 25*pi/3*N2*C**2*G**2; close(P10, tail/1e4, 1e-2)
# second moments: <X_P^2> from the projected gradient, <r^2> from real space
phi = gt/np.sqrt(k); phip = gtp/np.sqrt(k) - 0.5*gt/k**1.5
M = np.zeros((3, 3)); M[1, 0] = 1; M[0, 1] = -1; num = den = 0
for c, w in zip(*leggauss(6)):
    n = np.array([np.sqrt(1 - c*c), 0, c]); wv = np.cross(n, [0, 0, 1]); Pn = np.eye(3) - np.outer(n, n)
    D = ((phip*k)[:, None, None]*np.outer(n, wv) + phi[:, None, None]*M) @ Pn
    num += w*np.dot(wk, k*k*(D**2).sum((1, 2))); den += w*np.dot(wk, k**4*phi**2)*(wv @ wv)
XP2 = num/den; km2 = mom(1)/mom(3)
r2 = inside(lambda r: r*r*dens(r)) + outside(lambda r: r*r*dens(r), 1)
close(r2, XP2 + km2, 1e-6)

# ---- massive contrast: Foldy-Wouthuysen matrix and the tail of its scalar multiplier
m = 3.0; sg = [2*np.array(s.tolist(), dtype=complex) for s in Sh]
be = np.kron(np.diag([1, -1]), np.eye(2)); q3 = [0.7, -1.1, 2.3]; En = np.sqrt(m*m + np.dot(q3, q3))
ak = sum(x*np.kron([[0, 1], [1, 0]], s) for x, s in zip(q3, sg))
U = ((En + m)*np.eye(4) + be @ ak)/np.sqrt(2*En*(En + m))
assert np.allclose(U @ U.conj().T, np.eye(4), atol=1e-12)
assert np.allclose(U @ (ak + m*be) @ U.conj().T, En*be, atol=1e-12)
Ek = np.sqrt(k*k + m*m); wm = np.sqrt((Ek + m)/(2*Ek)) - np.sqrt(.5)
def cut(r):
    def F(s):
        ka = m + s**4; q = s*s*np.sqrt(2*m + s**4)
        return 4*s**3*ka*np.sqrt((1 - 1j*m/q)/2).imag*cg*ka**-5.5*ive(5.5, ka)*np.exp(-ka*(r - 1))
    return -quad(F, 0, 3, epsabs=0, epsrel=1e-10, limit=200)[0]/(2*pi**2*r)
fm = {r: np.dot(wk, k*wm*gt*np.sin(k*r))/(2*pi**2*r) for r in (2.0, 4.0)}
for r in fm: close(fm[r], cut(r), 1e-6)
assert 0 < fm[4.0]/fm[2.0] < 0.5*np.exp(-2*m)

a_m = 1e-6; eV = sc.hbar*sc.c/(a_m*sc.e); u1, u2 = uder(2.0)
for lab, val, un in [("radius a", a_m*1e6, "um"), ("hbar c / a", eV, "eV"), ("kernel constant C", C, ""),
    ("G = int g", G, "a^3"), ("N^2", N2, "a^-2"), ("<k>", kmean, "1/a"), ("mean photon energy", kmean*eV, "eV"),
    ("int |E|^2", WE, "1/a"), ("int |B|^2", WBin + WBout, "1/a"),
    ("energy fraction r>a, one photon", WBout/kmean, ""), ("LP probability r<a", Pin, ""),
    ("LP probability r>a", P1, ""), ("LP probability r>2a", P2, ""), ("LP probability r>10a", P10, ""),
    ("tail coefficient of P(r>R) R^4", tail, "a^4"), ("tail law at R=10a", tail/1e4, ""),
    ("h'(2a)", hp(2.), "a^-1/2"), ("tail law for h'(2a)", -2.5*C*G*2**-3.5, "a^-1/2"),
    ("|psi|^2 at 2a, equator", 2*N2*hp(2.)**2, "a^-3"), ("|B|^2 at 2a, equator", N2*(u2 + u1/2)**2, "a^-4"),
    ("<r^2> of |psi|^2", r2, "a^2"), ("<X_P^2>", XP2, "a^2"), ("<1/k^2>", km2, "a^2"),
    ("photon h(4a)/h(2a)", h(4.)/h(2.), ""), ("power law 2^(-5/2)", 2**-2.5, ""), ("model mass m", m, "1/a"),
    ("massive f(2a)", fm[2.0], ""), ("massive f(4a)/f(2a)", fm[4.0]/fm[2.0], ""),
    ("bound exp(-2ma)/2", 0.5*np.exp(-2*m), ""),
    ("electron hbar/(m c)", sc.hbar/(sc.m_e*sc.c)*1e12, "pm")]:
    print(f"{lab} = {val:.6g} {un}")
print("no test failed")
```

Output:

```
free covariant corrections (transverse, radial):
  helicity +1: 0, 1
  helicities +-1: 0, 2
  helicities +-1/2: 2, 2
  helicities 1,0,-1: 4, 3
cone half-angle 45 deg: solid angle 1.84030 sr, holonomy phase -1.84030 rad
radius a = 1 um
hbar c / a = 0.197327 eV
kernel constant C = 0.0317468 
G = int g = 0.464212 a^3
N^2 = 1.00937 a^-2
<k> = 4.34214 1/a
mean photon energy = 0.856822 eV
int |E|^2 = 2.17107 1/a
int |B|^2 = 2.17107 1/a
energy fraction r>a, one photon = 0.00882731 
LP probability r<a = 0.99085 
LP probability r>a = 0.00914961 
LP probability r>2a = 0.000393064 
LP probability r>10a = 5.75915e-07 
tail coefficient of P(r>R) R^4 = 0.00573921 a^4
tail law at R=10a = 5.73921e-07 
h'(2a) = -0.00349054 a^-1/2
tail law for h'(2a) = -0.00325651 a^-1/2
|psi|^2 at 2a, equator = 2.45961e-05 a^-3
|B|^2 at 2a, equator = 4.12177e-05 a^-4
<r^2> of |psi|^2 = 0.311111 a^2
<X_P^2> = 0.222222 a^2
<1/k^2> = 0.0888889 a^2
photon h(4a)/h(2a) = 0.171758 
power law 2^(-5/2) = 0.176777 
model mass m = 3 1/a
massive f(2a) = 4.88031e-05 
massive f(4a)/f(2a) = 0.000707697 
bound exp(-2ma)/2 = 0.00123938 
electron hbar/(m c) = 0.386159 pm
no test failed
```
